# Saturation of resonant absorption by two-level systems

## Statement

An amorphous solid contains tunnelling two-level systems (TLSs) with electric dipoles. A field $F_0\cos\omega t$ drives the TLSs whose splitting $E$ lies near $\hbar\omega$. Under the premises below, the loss tangent due to this resonant absorption is

$$\tan\delta=\tan\delta_0\,\tanh\!\left(\frac{\hbar\omega}{2k_BT}\right)G(S),\qquad \tan\delta_0=\frac{\pi\bar P p^2}{3\varepsilon},$$

$$G(S)=\frac{3}{2S}\left[\sqrt{1+S}-\frac{\operatorname{arsinh}\sqrt S}{\sqrt S}\right],\qquad S=\left(\frac{pF_0}{\hbar}\right)^2T_{1m}T_2 .$$

Three further results belong to it.

1. **One class of TLSs.** TLSs that share one Rabi frequency $\Omega$ and one $T_1$ have their absorption reduced by the factor $1/\sqrt{1+\Omega^2T_1T_2}$. The function $G$ is the average of this factor over dipole orientations, weighted by the squared cosine of the angle between dipole and field.
2. **Burnt hole.** The population difference of such a class has a hole centred at $E=\hbar\omega$. Its half-width at half-depth, in angular frequency, is $\sqrt{1+\Omega^2T_1T_2}\,/T_2$.
3. **Frequency shift.** The field-induced change of the in-phase response obeys the bound of step 7. The bound is small when the hole is narrow compared with both $\omega$ and $k_BT/\hbar$.

## Premises and conventions

**Two-level system.** In the basis of the two wells, with Pauli matrices $\tau_i$, the Hamiltonian is $H_0=\tfrac12(\Delta\tau_z+\Delta_0\tau_x)$. The wells are labelled so that $\Delta\ge0$. The splitting is $E=\sqrt{\Delta^2+\Delta_0^2}=\hbar\omega_0$, and $u=\Delta_0/E$ lies between 0 and 1.

**Dipole.** The dipole moment is $+p$ in one well and $-p$ in the other, along a fixed axis. The cosine of the angle between axis and field is $c$. Axes are isotropic, so $c$ is uniform on $[-1,1]$. The field acting on a TLS is taken equal to the macroscopic field.

**Distribution.** The number of TLSs per volume in $d\Delta\,d\Delta_0$ is $(\bar P/\Delta_0)\,d\Delta\,d\Delta_0$, with constant $\bar P$. The splittings extend to a cut-off above $2\hbar\omega$.

**Relaxation.** The Bloch equations hold with times $T_1$ and $T_2$. Relaxation proceeds by single phonons that couple through $\tau_z$. The time $T_{1m}$ is the value of $T_1$ at $u=1$. Both $T_{1m}$ and $T_2$ are taken as the same for all TLSs, with $T_2\le2T_{1m}$.

**Drive.** The Rabi frequency is small compared with $\omega$, and the rotating-wave approximation is used for the steady state. The part of the coupling that is diagonal in the energy basis is left out, so the result covers resonant response without relaxation absorption.

**Narrow hole.** For the loss, $\sqrt{1+S}/T_2$ is small compared with $\omega$ and with $k_BT/\hbar$.

**Response.** The TLS polarisation is written $\chi'F_0\cos\omega t+\chi''F_0\sin\omega t$, where $\chi'$ and $\chi''$ carry the unit of permittivity. The mean power absorbed per volume is the average of $F\,dP_{\rm pol}/dt$, which is $\tfrac12\omega\chi''F_0^2$. With $\varepsilon$ the permittivity of the host, $\tan\delta=\chi''/\varepsilon$.

## Proof

### Step 1: coupling in the energy basis

Define

$$\sigma_z=\frac{\Delta\tau_z+\Delta_0\tau_x}{E},\qquad \sigma_x=\frac{\Delta_0\tau_z-\Delta\tau_x}{E},\qquad \sigma_y=-\tau_y .$$

These matrices obey the Pauli algebra, and $H_0=\tfrac12E\sigma_z$. Solving for $\tau_z$ gives

$$\tau_z=\frac{\Delta}{E}\sigma_z+u\,\sigma_x .$$

The interaction energy is $-pcF_0\cos\omega t\;\tau_z$. Without its diagonal part the Hamiltonian becomes

$$H=\tfrac12\hbar\omega_0\sigma_z-\hbar\Omega\cos\omega t\;\sigma_x,\qquad \Omega=\frac{pF_0\,u\,c}{\hbar}.$$

The phonon coupling has the same off-diagonal factor $u$. By Fermi's golden rule the relaxation rate is proportional to $u^2$, so $T_1=T_{1m}/u^2$. Therefore

$$\Omega^2T_1T_2=\left(\frac{pF_0}{\hbar}\right)^2c^2\,T_{1m}T_2=Sc^2 .$$

The factor $u$ has cancelled: at a given orientation and field, $\Omega^2T_1T_2$ is the same for all TLSs.

### Step 2: rotating frame and Bloch equations

Let $U=e^{-i\omega t\sigma_z/2}$. Then

$$U^\dagger\sigma_xU=\cos\omega t\;\sigma_x-\sin\omega t\;\sigma_y .$$

The transformed Hamiltonian is $U^\dagger HU-i\hbar U^\dagger\dot U$. The second term subtracts $\tfrac12\hbar\omega\sigma_z$. In the drive term, $\cos^2\omega t$ averages to $\tfrac12$ and $\cos\omega t\sin\omega t$ averages to zero. With $\delta=\omega_0-\omega$,

$$H_{\rm rot}=\tfrac12\hbar\,(\delta\,\sigma_z-\Omega\,\sigma_x).$$

Let $s_i$ be the expectation values of $\sigma_i$ in this frame. The Heisenberg equation $\dot\sigma_i=(i/\hbar)[H_{\rm rot},\sigma_i]$, supplemented by relaxation, gives

$$\dot s_x=-\delta s_y-\frac{s_x}{T_2},\qquad
\dot s_y=\delta s_x+\Omega s_z-\frac{s_y}{T_2},\qquad
\dot s_z=-\Omega s_y-\frac{s_z-s_0}{T_1}.$$

The equilibrium value follows from Boltzmann populations: $s_0=-\tanh(E/2k_BT)$.

### Step 3: steady state and burnt hole

Set the derivatives to zero. The first equation gives $s_x=-\delta T_2s_y$. The second then gives $s_y=\Omega T_2s_z/(1+\delta^2T_2^2)$. Insertion into the third yields

$$s_z=s_0\,\frac{1+\delta^2T_2^2}{D},\qquad s_y=\frac{\Omega T_2\,s_0}{D},\qquad s_x=-\frac{\delta\,\Omega T_2^2\,s_0}{D},$$

$$D=1+\delta^2T_2^2+\Omega^2T_1T_2 .$$

The population difference relative to equilibrium is

$$\frac{s_z}{s_0}=1-\frac{\Omega^2T_1T_2}{1+\Omega^2T_1T_2+\delta^2T_2^2}.$$

This is a Lorentzian hole. Its depth at $\delta=0$ is $\Omega^2T_1T_2/(1+\Omega^2T_1T_2)$. The depth halves when $\delta^2T_2^2=1+\Omega^2T_1T_2$, which is the half-width stated in result 2. The full width is twice as large.

### Step 4: absorption of one TLS

In the laboratory frame $\langle\sigma_x\rangle=s_x\cos\omega t-s_y\sin\omega t$. The oscillating dipole along the field is $puc\langle\sigma_x\rangle$. Since $puc/F_0=(puc)^2/(\hbar\Omega)$, one TLS contributes to $\chi''$ per volume

$$\frac{(puc)^2}{\hbar}\,\frac{T_2\tanh(E/2k_BT)}{1+Sc^2+\delta^2T_2^2}.$$

It is positive, so the TLS absorbs. The absorbed power is $\tfrac12\hbar\omega\Omega(-s_y)$. By the third Bloch equation this equals $\hbar\omega(s_z-s_0)/(2T_1)$. At strong drive and $\delta=0$, $s_z$ tends to zero and the power tends to the field-independent value $\hbar\omega|s_0|/(2T_1)$. The width of the hole then grows in proportion to $F_0$, and so does the power absorbed by the whole class. Division by $F_0^2$ gives a loss that falls as $1/F_0$.

### Step 5: sum over splittings and tunnelling strengths

Use $\Delta=E\sqrt{1-u^2}$ and $\Delta_0=Eu$. The Jacobian is $E/\sqrt{1-u^2}$, so

$$\frac{\bar P}{\Delta_0}\,d\Delta\,d\Delta_0=\frac{\bar P}{u\sqrt{1-u^2}}\,dE\,du .$$

The density is flat in $E$. By the narrow-hole premise, $\tanh(E/2k_BT)$ is evaluated at $E=\hbar\omega$ and the integral over $\delta$ is extended to the whole line. With $dE=\hbar\,d\delta$,

$$\int_{-\infty}^{\infty}\frac{T_2\,d\delta}{1+Sc^2+\delta^2T_2^2}=\frac{\pi}{\sqrt{1+Sc^2}} .$$

This proves result 1, because $Sc^2=\Omega^2T_1T_2$. The remaining integral over $u$ contains the coupling weight $u^2$:

$$\int_0^1\frac{u^2\,du}{u\sqrt{1-u^2}}=\int_0^1\frac{u\,du}{\sqrt{1-u^2}}=1 .$$

### Step 6: average over orientations

The integrand is even in $c$, so the average over $[-1,1]$ equals the integral from 0 to 1:

$$\chi''=\pi\bar Pp^2\tanh\!\left(\frac{\hbar\omega}{2k_BT}\right)\int_0^1\frac{c^2\,dc}{\sqrt{1+Sc^2}} .$$

An antiderivative of the integrand is

$$\frac{c\sqrt{1+Sc^2}}{2S}-\frac{\operatorname{arsinh}(\sqrt S\,c)}{2S^{3/2}} .$$

Its values at the limits give $G(S)/3$. Division by $\varepsilon$ proves the stated loss tangent.

**Limits.** Expansion of the integrand gives $G=1-\tfrac{3}{10}S+\dots$ at small $S$. At large $S$, $G\to3/(2\sqrt S)$.

**One-parameter form.** If $c^2$ in the saturation term is replaced by one number $\kappa$ for all orientations, the result is

$$\tan\delta=\tan\delta_0\,\frac{\tanh(\hbar\omega/2k_BT)}{\sqrt{1+\kappa S}} .$$

Agreement with $G$ to first order in $S$ requires $\kappa=3/5$. Agreement at large $S$ requires $\kappa=4/9$. No single $\kappa$ therefore reproduces both limits for isotropic dipoles.

### Step 7: the in-phase response

Write $a=\sqrt{1+Sc^2}$ and $y=\delta T_2$. From $s_x$, the co-rotating contribution of one TLS to $\chi'$ is

$$\frac{(puc)^2}{\hbar}\,\frac{\delta T_2^2\tanh(E/2k_BT)}{a^2+y^2}.$$

The counter-rotating field component is now added to first order, acting on the steady population difference $s_z$, with damping dropped. The undamped laboratory equations are $\dot x=-\omega_0y_{\rm L}$ and $\dot y_{\rm L}=\omega_0x+2\Omega s_z\cos\omega t$, where $x=\langle\sigma_x\rangle$ and $y_{\rm L}=\langle\sigma_y\rangle$. Their driven solution is

$$x=-\Omega s_z\left[\frac1{\omega_0-\omega}+\frac1{\omega_0+\omega}\right]\cos\omega t .$$

The second fraction is the counter-rotating part.

Now subtract the zero-field response and integrate over $E$. The change consists of three pieces, each in units of $(puc)^2$ before the sum over $u$ and $c$.

*Co-rotating, $|\delta|<\omega$.* The kernel changes by

$$\frac{y}{a^2+y^2}-\frac{y}{1+y^2}=-\frac{(a^2-1)\,y}{(a^2+y^2)(1+y^2)},$$

which is odd in $y$. The constant $\tanh(\hbar\omega/2k_BT)$ therefore drops out. The slope of $\tanh(E/2k_BT)$ is at most $1/(2k_BT)$, so the rest is bounded using

$$\int_{-\infty}^{\infty}\frac{y^2\,dy}{(a^2+y^2)(1+y^2)}=\frac{\pi}{a+1}.$$

The bound is $\pi\hbar(a-1)/(2k_BT\,T_2)$.

*Co-rotating, $\delta>\omega$.* Here $\tanh\le1$ and the kernel is smaller in magnitude than $(a^2-1)/y^3$. The bound is $(a^2-1)/(2\omega^2T_2^2)$.

*Counter-rotating.* The population difference changes by the fraction $(a^2-1)/(a^2+y^2)$, and $\omega_0+\omega\ge\omega$. The bound is $\pi(a^2-1)/(a\,\omega T_2)$.

All three bounds increase with $a$, so they may be taken at $c^2=1$, where $a=a_1=\sqrt{1+S}$. The weight $u^2c^2$ contributes $1/3$, as before. Hence

$$|\chi'(F_0)-\chi'(0)|\le\frac{\bar Pp^2}{3}\,B,$$

$$B=\frac{\pi\hbar(a_1-1)}{2k_BT\,T_2}+\frac{a_1^2-1}{2\omega^2T_2^2}+\frac{\pi(a_1^2-1)}{a_1\,\omega T_2}.$$

The loss changes by $(\bar Pp^2/3)\,\pi\tanh(\hbar\omega/2k_BT)\,(1-G)$, which does not contain the small ratios present in $B$. This proves result 3. The cancellation expresses that the hole removes TLSs above and below $\hbar\omega$ alike, and their in-phase responses have opposite signs.

## Numerical illustration: oxide on a niobium coplanar resonator

Consider a model amorphous film in the place of native Nb$_2$O$_5$ on a Nb coplanar resonator. The resonator runs at 5 GHz and 0.1 K. All film parameters are assumed, so the results describe the model:

- density $\bar P$ = 0.2 per eV and nm³;
- dipole $p=ed$ with $d$ = 0.06 nm;
- relative permittivity 30;
- $T_{1m}$ = 1 µs and $T_2$ = 1 µs;
- a uniform field amplitude $F_0$ in the film, which holds an assumed fraction $\phi$ = 0.001 of the electric energy.

**Conversion to resonator quantities.** At resonance the mean electric and magnetic energies are equal. In a film of volume $V$ the absorbed power is $\tfrac12\omega\chi''F_0^2V$, and the total stored energy is $\tfrac12\varepsilon F_0^2V/\phi$. The film's contribution to the inverse quality factor is thus $1/Q=\phi\tan\delta$. First-order cavity perturbation theory gives a fractional frequency shift $-\phi\chi'/(2\varepsilon)$.

**Unsaturated loss.** The formulas give $\tan\delta_0$ = 4.55 × 10⁻⁴ and a thermal factor $\tanh(\hbar\omega/2k_BT)$ = 0.834. The parameter $S$ equals 1 at the field $\hbar/(p\sqrt{T_{1m}T_2})$ = 11.0 V/m.

**Saturation.** The hole half-width below is for $c^2=1$ and is divided by $2\pi$.

| $F_0$ (V/m) | $S$ | Half-width (MHz) | $G(S)$ | $1/Q$ |
|---|---|---|---|---|
| 1 | 0.00831 | 0.160 | 0.998 | 3.78 × 10⁻⁷ |
| 10 | 0.831 | 0.215 | 0.824 | 3.12 × 10⁻⁷ |
| 100 | 83.1 | 1.46 | 0.160 | 6.06 × 10⁻⁸ |
| 1000 | 8310 | 14.5 | 0.0164 | 6.23 × 10⁻⁹ |

From the first row to the last, the loss falls by a factor of 60.7. At the highest field the Rabi frequency for $u=|c|=1$ is below one hundredth of $\omega$, and the hole half-width is below one hundredth of both $\omega$ and $k_BT/\hbar$, as the premises require.

**Frequency shift.** At the highest field $B$ = 0.0199, whereas the corresponding measure of the loss change, $\pi\tanh(\hbar\omega/2k_BT)(1-G)$, is 2.58. The in-phase response thus changes by less than one hundredth of the change in the absorptive response. The field-induced fractional frequency shift, $\phi\tan\delta_0B/(2\pi)$ at most, is bounded by 1.44 × 10⁻⁹.